# Casimir's relativistic hyperfine factor from zero-energy Bessel waves: a program that tests the result

```python
"""Casimir's relativistic factor for magnetic hyperfine structure.

Result under test:  F = 4 j (j+1/2) (j+1) / (gamma (4 gamma^2 - 1)),
    gamma = sqrt((j+1/2)^2 - (alpha Z)^2),
the ratio of the Dirac to the Schroedinger value of the hyperfine integral
T = c * int P Q / r^2 dr at equal amplitude of the outer wave.

Symbols (atomic units): P, Q large and small radial functions, q = c Q,
kappa Dirac quantum number, |kappa| = j + 1/2, eps energy without rest energy,
x = sqrt(8 Z r), a2 = alpha^2 (a2 = 0 turns the Dirac equation into the
Schroedinger equation with q = (P' + kappa P / r) / 2).
"""
import numpy as np
from scipy.constants import fine_structure as ALPHA
from scipy.integrate import quad, simpson
from scipy.special import jv, jvp, gamma as gamma_function

Z = 55
STEPS = 5000
R_START = 1e-9


def gamma_of(kappa, a2=ALPHA**2):
    return np.sqrt(kappa**2 - a2 * Z**2)


def casimir(j):
    g = gamma_of(j + 0.5)
    return 4 * j * (j + 0.5) * (j + 1) / (g * (4 * g**2 - 1))


def zero_energy(kappa, x):
    """Bessel solutions P and q with N = 1."""
    nu = 2 * gamma_of(kappa)
    return kappa * jv(nu, x) - x / 2 * jvp(nu, x), Z * jv(nu, x)


# ---------- numerical solution of the radial equations in t = ln r ----------
def make_grid(r_max):
    t = np.linspace(np.log(R_START), np.log(r_max), 2 * STEPS + 1)
    return np.exp(t), 2 * (t[1] - t[0])


def step_matrices(r, h, v, eps, kappa, a2):
    """Fourth-order Runge-Kutta propagators of the linear system (P, q)."""
    m = np.empty((len(r), 2, 2))
    m[:, 0, 0] = -kappa
    m[:, 0, 1] = r * (2 + (eps - v) * a2)
    m[:, 1, 0] = -r * (eps - v)
    m[:, 1, 1] = kappa
    left, mid, right = m[:-2:2], m[1::2], m[2::2]
    one = np.eye(2)
    k2 = mid @ (one + h / 2 * left)
    k3 = mid @ (one + h / 2 * k2)
    k4 = right @ (one + h * k3)
    return one + h / 6 * (left + 2 * k2 + 2 * k3 + k4)


def propagate(matrices, p, q):
    path = [(p, q)]
    for (m11, m12), (m21, m22) in matrices.tolist():
        p, q = m11 * p + m12 * q, m21 * p + m22 * q
        path.append((p, q))
    return np.array(path)


def bound_s_state(n, potential, r_max, low, high, a2):
    """Energy and hyperfine integral |T| of the ns state (kappa = -1)."""
    kappa = -1
    r, h = make_grid(r_max)
    v = potential(r)
    start = (kappa - gamma_of(kappa, a2), float(Z))
    for _ in range(56):
        eps = 0.5 * (low + high)
        out = propagate(step_matrices(r, h, v, eps, kappa, a2), *start)
        negative = np.signbit(out[:, 0])
        if np.count_nonzero(negative[1:] != negative[:-1]) >= n:
            high = eps
        else:
            low = eps
    eps = 0.5 * (low + high)
    matrices = step_matrices(r, h, v, eps, kappa, a2)
    out = propagate(matrices, *start)
    inward = propagate(np.linalg.inv(matrices)[::-1], 0.0, -1.0)[::-1]
    rg, vg = r[::2], v[::2]
    turn = np.nonzero(eps - vg > 0)[0][-1]
    inward = inward * (out[turn, 0] / inward[turn, 0])
    assert abs(inward[turn, 1] / out[turn, 1] - 1) < 1e-5
    p, q = np.concatenate([out[:turn + 1], inward[turn + 1:]]).T
    norm = simpson((p**2 + a2 * q**2) * rg, dx=h)
    return eps, abs(simpson(p * q / rg, dx=h)) / norm


# ---------- angular factor by integration over the sphere ----------
# spinors with m = 1/2 at azimuth 0, normalized to average density 1
spinors = {-1: lambda c, s: (1.0, 0.0),
           1: lambda c, s: (c, s),
           -2: lambda c, s: (np.sqrt(2) * c, -s / np.sqrt(2))}
for kappa, spinor in spinors.items():
    def density(c):
        s = np.sqrt(1 - c * c)
        u = np.array(spinor(c, s))
        sigma_r = np.array([[c, s], [s, -c]])
        return 0.5 * u @ (np.diag([1.0, -1.0]) - c * sigma_r) @ u
    j = abs(kappa) - 0.5
    assert abs(quad(density, -1, 1)[0] + kappa * 0.5 / (j * (j + 1))) < 1e-9

# ---------- Bessel solutions against direct integration at zero energy ------
for kappa in (-1, 1, -2):
    r, h = make_grid(20 / Z)
    g = gamma_of(kappa)
    x = np.sqrt(8 * Z * r[::2])
    lead = (x[0] / 2)**(2 * g) / gamma_function(2 * g + 1)
    path = propagate(step_matrices(r, h, -Z / r, 0.0, kappa, ALPHA**2),
                     (kappa - g) * lead, Z * lead)
    for number, bessel in enumerate(zero_energy(kappa, x)):
        error = np.max(np.abs(path[:, number] - bessel))
        assert error < 1e-5 * np.max(np.abs(bessel))

# ---------- the two Bessel integrals ----------
X_END = 300.0


def integrate_x(f, end=X_END):
    cut = min(10.0, end)
    total = quad(f, 0, cut, limit=400)[0]
    if end > cut:
        total += quad(f, cut, end, limit=2000)[0]
    return total


for nu in (2 * gamma_of(1), 2.5, 2 * gamma_of(2)):
    cubic = integrate_x(lambda x: jv(nu, x)**2 / x**3)
    assert abs(cubic * 4 * nu * (nu**2 - 1) - 1) < 1e-5
    # the mean of J^2 at large x is 1/(pi x), which gives the missing tail
    first = integrate_x(lambda x: jv(nu, x)**2 / x) + 1 / (np.pi * X_END)
    assert abs(first * 2 * nu - 1) < 1e-4
bessel_integral = integrate_x(lambda x: jv(2 * gamma_of(1), x)**2 / x**3)


# ---------- Dirac and Schroedinger hyperfine integrals by quadrature --------
def dirac_integral(kappa, end=X_END):
    def integrand(x):
        p, q = zero_energy(kappa, x)
        r = x * x / (8 * Z)
        return p * q / r**2 * x / (4 * Z) / Z**2
    return Z**2 * integrate_x(integrand, end)


def schroedinger_integral(kappa):
    """Zero-energy wave P = (x/2) J_{2l+1}(x), same outer amplitude."""
    if kappa == -1:
        r = 1e-10
        x = np.sqrt(8 * Z * r)
        return -0.25 * (x / 2 * jv(1, x) / r)**2
    l = kappa if kappa > 0 else -kappa - 1

    def integrand(x):
        r = x * x / (8 * Z)
        return (x / 2 * jv(2 * l + 1, x))**2 / r**3 * x / (4 * Z) / Z**2
    return (kappa + 1) / 2 * Z**2 * integrate_x(integrand)


ratios = {}
for kappa in (-1, 1, -2):
    ratios[kappa] = dirac_integral(kappa) / schroedinger_integral(kappa)
    assert abs(ratios[kappa] / casimir(abs(kappa) - 0.5) - 1) < 1e-5

# equal envelope of the outer waves, with and without relativity
x_far = np.linspace(4000, 4000 + 4 * np.pi, 4001)
envelope_dirac = np.max(np.abs(zero_energy(-1, x_far)[0]) / np.sqrt(x_far))
envelope_schr = np.max(np.abs(x_far / 2 * jv(1, x_far)) / np.sqrt(x_far))
assert abs(envelope_dirac * np.sqrt(2 * np.pi) - 1) < 1e-3
assert abs(envelope_schr * np.sqrt(2 * np.pi) - 1) < 1e-3

F = casimir(0.5)
g = gamma_of(1)
print(f"Z = {Z}, alpha*Z = {ALPHA * Z:.5f}")
print(f"gamma (j=1/2) = {g:.5f}")
print(f"4 gamma^2 - 1 = {4 * g * g - 1:.5f}")
print(f"Casimir factor F, caesium s1/2 = {F:.4f}")
print(f"Casimir factor F, j=3/2 = {casimir(1.5):.4f}")
print(f"Bessel integral I by quadrature = {bessel_integral:.6f}")
print(f"Bessel integral I by formula = {1 / (8 * g * (4 * g * g - 1)):.6f}")
for kappa, name in ((-1, "s1/2"), (1, "p1/2"), (-2, "p3/2")):
    print(f"Dirac/Schroedinger by quadrature, {name} = {ratios[kappa]:.4f}")
print(f"outer envelope |P|/sqrt(x), Dirac = {envelope_dirac:.4f}")
print(f"outer envelope |P|/sqrt(x), Schroedinger = {envelope_schr:.4f}")
print(f"largest Z with 2 gamma > 1 (j=1/2) = {np.sqrt(3) / 2 / ALPHA:.1f}")
whole = dirac_integral(-1)
for multiple in (0.1, 1.0):
    part = dirac_integral(-1, np.sqrt(8 * multiple)) / whole
    print(f"share of s integral inside r = {multiple}/Z: {part:.3f}")

# ---------- hydrogen-like ions: error of the zero-energy formula ----------
deviations = []
for n in (1, 2, 6):
    scale = Z**2 / (2 * n**2)
    eps, T = bound_s_state(n, lambda r: -Z / r, (2 * n**2 + 30 * n) / Z,
                           -1.5 * scale, -0.8 * scale, ALPHA**2)

    def sommerfeld(k):
        s = k - 1 + g
        return (s / np.sqrt(s * s + (ALPHA * Z)**2) - 1) / ALPHA**2
    assert abs(eps / sommerfeld(n) - 1) < 1e-5
    spacing = (sommerfeld(n + 1e-4) - sommerfeld(n - 1e-4)) / 2e-4
    deviations.append(abs(T / (Z * F * spacing) - 1))
    print(f"hydrogen-like Z=55, {n}s: T/(Z F de/dn) = "
          f"{T / (Z * F * spacing):.4f}")
assert deviations[0] > deviations[1] > deviations[2]
assert deviations[2] < 0.003

# ---------- screened caesium-like model atom ----------
H_PAR, D_PAR = 4.5, 0.9


def screened(r):
    return -(1 + (Z - 1) / (H_PAR * np.expm1(r / D_PAR) + 1)) / r


print(f"model potential: H = {H_PAR}, d = {D_PAR} bohr")
weak = 1 - screened(1 / Z) / (-Z * Z)
print(f"screening share of Z/r at r = 1/Z: {weak:.3f}")
T6, spacing6 = {}, {}
for name, a2 in (("Dirac", ALPHA**2), ("Schroedinger", 0.0)):
    levels = [bound_s_state(n, screened, 200.0, -0.6, -0.004, a2)
              for n in (6, 7, 8, 9)]
    eps = np.array([level[0] for level in levels])
    n_star = 1 / np.sqrt(-2 * eps)
    defect = np.array([6, 7, 8, 9]) - n_star
    slope = np.polyval(np.polyder(np.polyfit(eps, defect, 3)), eps[0])
    spacing6[name] = 1 / (n_star[0]**3 + slope)
    T6[name] = levels[0][1]
    factor = F if a2 else 1.0
    quotient = T6[name] / (Z * factor * spacing6[name])
    print(f"{name} 6s energy = {eps[0]:.5f} hartree")
    print(f"{name} 6s quantum defect = {defect[0]:.4f}")
    print(f"{name} 6s de/dn = {spacing6[name]:.5f} hartree")
    print(f"{name} 6s T = {T6[name]:.4f} a.u.")
    print(f"{name} 6s T/(Z factor de/dn) = {quotient:.4f}")
    # the formula is approximate for the 6s state: allow a few per cent
    assert abs(quotient - 1) < 0.05
full = T6["Dirac"] / T6["Schroedinger"]
outer = spacing6["Dirac"] / spacing6["Schroedinger"]
print(f"full Dirac/Schroedinger ratio of T = {full:.4f}")
print(f"ratio of level spacings = {outer:.4f}")
print(f"full ratio / spacing ratio = {full / outer:.4f}")
assert abs(full / outer / F - 1) < 0.03
assert outer > 1.0
print("all tests passed")
```

Running it gives:

```
Z = 55, alpha*Z = 0.40135
gamma (j=1/2) = 0.91592
4 gamma^2 - 1 = 2.35566
Casimir factor F, caesium s1/2 = 1.3904
Casimir factor F, j=3/2 = 1.0666
Bessel integral I by quadrature = 0.057935
Bessel integral I by formula = 0.057935
Dirac/Schroedinger by quadrature, s1/2 = 1.3904
Dirac/Schroedinger by quadrature, p1/2 = 1.3904
Dirac/Schroedinger by quadrature, p3/2 = 1.0666
outer envelope |P|/sqrt(x), Dirac = 0.3989
outer envelope |P|/sqrt(x), Schroedinger = 0.3989
largest Z with 2 gamma > 1 (j=1/2) = 118.7
share of s integral inside r = 0.1/Z: 0.270
share of s integral inside r = 1.0/Z: 0.956
hydrogen-like Z=55, 1s: T/(Z F de/dn) = 0.9439
hydrogen-like Z=55, 2s: T/(Z F de/dn) = 0.9858
hydrogen-like Z=55, 6s: T/(Z F de/dn) = 0.9985
model potential: H = 4.5, d = 0.9 bohr
screening share of Z/r at r = 1/Z: 0.083
Dirac 6s energy = -0.14296 hartree
Dirac 6s quantum defect = 4.1299
Dirac 6s de/dn = 0.16757 hartree
Dirac 6s T = 13.1385 a.u.
Dirac 6s T/(Z factor de/dn) = 1.0253
Schroedinger 6s energy = -0.13293 hartree
Schroedinger 6s quantum defect = 4.0606
Schroedinger 6s de/dn = 0.14770 hartree
Schroedinger 6s T = 8.2260 a.u.
Schroedinger 6s T/(Z factor de/dn) = 1.0126
full Dirac/Schroedinger ratio of T = 1.5972
ratio of level spacings = 1.1345
full ratio / spacing ratio = 1.4078
all tests passed
```
